**Dynamic lattice screening of excitons and donors in a sheet on a polar oxide**

The program computes the donor binding $B_D=B_0+L_e-P_e$ and the exciton dissociation energy $B_X=B_\infty+L_X-P_e-P_h$. Here $B_0$ and $B_\infty$ are binding energies with static and electronic screening, $L$ is the lattice energy gained by a bound state, and $P$ is that gained by a free carrier, both to second order. It asserts that the one-pole response agrees with the boundary equations, that the oscillator shift and the second-order energy agree with diagonalisation of a three-site model, and that the radial energies of the exciton and the in-sheet donor agree with a Gaussian basis. It also asserts the fast- and slow-lattice limits of the second-order formulas, including the approximate square-root scaling of the exciton's threshold shift. The output shows that the lattice supplies about 5% of the exciton's mean-square orbit change, while the remote donor's binding falls from 54.1 to 18.4 meV, close to the static 16.0 meV. The exciton's dissociation energy falls from 250.8 to 140.7 meV, mainly because free carriers gain lattice clouds. The scan rows with phonon factors 0.0001 and 0.01 show the behaviour of the second-order formula, not physical thresholds, because that formula omits the self-trapping of free carriers by a slow lattice.

## Numerical verification

```python
# RESULT UNDER TEST
# A sheet on a polar oxide: a fixed donor ion is screened by the static
# permittivity, while a fast exciton keeps the orbit set by the electronic one.
#   donor:   B_D = B_static + L_e - P_e
#   exciton: B_X = B_electronic + L_X - P_e - P_h
# B: binding energy; L: lattice energy gained by the bound state;
# P: lattice energy gained by a free carrier at rest (second order).
# kappa = (eps_top + eps_oxide)/2; r0: sheet screening length.
# Energies in meV, lengths in nm, masses in free-electron masses.
import numpy as np
from scipy import constants as sc, special, linalg, optimize, integrate

KIN = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e21        # hbar^2/(2 m_e), meV nm^2
COUL = sc.e / (4 * np.pi * sc.epsilon_0) * 1e12      # e^2/(4 pi eps_vac), meV nm
KB = sc.k / sc.e * 1e3                               # meV/K

# rough values: MoS2-like sheet, HfO2-like oxide, nonpolar coating
eps_top, eps_inf, eps_sta = 2.0, 5.0, 20.0
w_to, r0 = 12.0, 4.0
m_e, m_h = 0.50, 0.60
m_red, m_tot = m_e * m_h / (m_e + m_h), m_e + m_h
d_far = 5.0
k_inf, k_sta = (eps_top + eps_inf) / 2, (eps_top + eps_sta) / 2


def mode_energy(q, factor=1.0):
    return factor * w_to * np.sqrt((k_sta + r0 * q) / (k_inf + r0 * q))


def lattice_part(q):
    return 1 / (k_inf + r0 * q) - 1 / (k_sta + r0 * q)


# momentum quadrature, denser near q = 0
Q_MAX = 8.0
node, weight = np.polynomial.legendre.leggauss(44)
node, weight = (node + 1) / 2, weight / 2
Q, WQ = Q_MAX * node**2, 2 * Q_MAX * node * weight
LAG_X, LAG_W = np.polynomial.laguerre.laggauss(60)


def attraction(r, kappa, d):
    """Potential energy (positive) between sheet charge and charge at height d."""
    if d == 0:
        x = kappa * r / r0
        return COUL * np.pi / (2 * r0) * (special.struve(0, x) - special.y0(x))
    dist = np.sqrt(r[:, None]**2 + (d + r0 * LAG_X / kappa)**2)
    return COUL / kappa * (LAG_W / dist).sum(axis=1)


def ground(mass, kappa, d, size, h, spring=0.0):
    """Lowest radial state; vector v = sqrt(r) psi has unit sum of squares."""
    r = (np.arange(int(size / h)) + 0.5) * h
    kin = KIN / mass
    diag = 2 * kin / h**2 - attraction(r, kappa, d) + spring * r**2
    off = -kin / h**2 * (r[:-1] + h / 2) / np.sqrt(r[:-1] * r[1:])
    val, vec = linalg.eigh_tridiagonal(diag, off, select='i', select_range=(0, 0))
    v = vec[:, 0] / np.linalg.norm(vec[:, 0])
    return dict(r=r, kin=kin, diag=diag, off=off, E=val[0], v=v,
                r2=float(np.sum(v**2 * r**2)))


def lattice_energy(st, kind, factors):
    """Second-order lattice energies and phonon numbers for scaled frequencies."""
    r, v = st['r'], st['v']
    cut = min(int(np.searchsorted(np.cumsum(v**2), 1 - 1e-7)) + 1, len(r))
    s_hole, s_el = m_e / m_tot, m_h / m_tot
    scale = 1.0 if kind == 'electron' else max(s_hole, s_el)
    energy, number = np.zeros(len(factors)), np.zeros(len(factors))
    band = np.zeros((3, len(r)))
    band[0, 1:] = st['off']
    band[2, :-1] = st['off']
    for q, wq in zip(Q, WQ):
        recoil = 0.0 if kind == 'electron' else KIN * q**2 / m_tot
        for l in range(int(q * scale * r[cut - 1]) + 9):
            if kind == 'electron':
                g = special.jv(l, q * r[:cut])
            else:
                g = (special.jv(l, s_hole * q * r[:cut])
                     - (-1)**l * special.jv(l, s_el * q * r[:cut]))
            src = np.zeros(len(r))
            src[:cut] = g * v[:cut]
            base = st['diag'] + st['kin'] * l**2 / r**2 - st['E'] + recoil
            mult = 1 if l == 0 else 2
            for i, f in enumerate(factors):
                w = mode_energy(q, f)
                band[1] = base + w
                x = linalg.solve_banded((1, 1), band, src, check_finite=False)
                pre = mult * wq * COUL / 2 * lattice_part(q) * w
                energy[i] += pre * (src @ x)
                number[i] += pre * (x @ x)
    return energy, number


def free_energy(mass, factor=1.0, gap=0.0):
    w = mode_energy(Q, factor)
    return np.sum(WQ * COUL / 2 * lattice_part(Q) * np.exp(-2 * Q * gap)
                  * w / (w + KIN * Q**2 / mass))


# --- test: response of the layered system from its boundary equations
for q in (0.2, 1.0, 3.0):
    for w in (0.0, 5.0, 30.0, 200.0):
        eps = eps_inf + (eps_sta - eps_inf) * w_to**2 / (w_to**2 - w**2)
        direct = 2 * np.pi * COUL / (eps_top * q) * np.exp(-q * d_far)
        # unknowns: reflected amplitude above, amplitude below the sheet
        mat = np.array([[1.0, -1.0], [-eps_top * q, -eps * q - 2 * r0 * q**2]])
        phi = np.linalg.solve(mat, [-direct, -eps_top * q * direct])[1]
        wq2 = mode_energy(q)**2
        pole = 2 * np.pi * COUL / q * np.exp(-q * d_far) * (
            1 / (k_inf + r0 * q) - lattice_part(q) * wq2 / (wq2 - w**2))
        assert abs(phi - pole) < 1e-8 * abs(phi) + 1e-10

# --- test: static lattice energy of a point charge in the sheet
self_static = COUL / (2 * r0) * np.log(k_sta / k_inf)
self_num = COUL / 2 * integrate.quad(lattice_part, 0, np.inf)[0]
assert abs(self_static / self_num - 1) < 1e-6

# --- test: oscillator shift and second-order energy on three sites, one mode
nph = 60
low = np.diag(np.sqrt(np.arange(1, nph)), 1)
disp, num, one = low + low.T, np.diag(np.arange(nph)), np.eye(nph)
h_el = np.array([[-1.0, -0.4, 0.0], [-0.4, -0.3, -0.4], [0.0, -0.4, 0.0]])
f_el, w_toy, ion = np.diag([0.9, 0.5, 0.2]), 0.7, 1.0


def toy(g, shifted):
    if shifted:
        pot = h_el + 2 * g**2 * ion / w_toy * f_el - g**2 * ion**2 / w_toy * np.eye(3)
        coup = -f_el
    else:
        pot, coup = h_el, ion * np.eye(3) - f_el
    return np.linalg.eigvalsh(np.kron(pot, one) + w_toy * np.kron(np.eye(3), num)
                              + g * np.kron(coup, disp))


assert np.allclose(toy(0.6, False)[:6], toy(0.6, True)[:6], atol=1e-7)
e_t, u_t = np.linalg.eigh(h_el)
rho_t = u_t.T @ (ion * np.eye(3) - f_el) @ u_t[:, 0]
second = np.sum(rho_t**2 / (e_t - e_t[0] + w_toy))
g_small = 0.01
assert abs((e_t[0] - toy(g_small, False)[0]) / g_small**2 / second - 1) < 0.01

# --- bound states with electronic-only and static screening
ex_inf = ground(m_red, k_inf, 0, 14, 0.025)
ex_sta = ground(m_red, k_sta, 0, 20, 0.025)
in_inf = ground(m_e, k_inf, 0, 14, 0.025)
in_sta = ground(m_e, k_sta, 0, 14, 0.025)
far_inf = ground(m_e, k_inf, d_far, 40, 0.06)
far_sta = ground(m_e, k_sta, d_far, 40, 0.06)


def gaussian_energy(mass, kappa):
    """Independent ground energy: Gaussian basis, potential in momentum space."""
    a = 0.02 * 2.04**np.arange(12)
    p = a[:, None] + a[None, :]
    y, wy = np.polynomial.legendre.leggauss(100)
    y, wy = 3 * (y + 1), 3 * wy
    integ = (wy * np.exp(-y**2) / (kappa + 2 * r0 * np.sqrt(p)[..., None] * y)).sum(-1)
    ham = KIN / mass * 4 * np.pi * np.outer(a, a) / p**2
    ham = ham - COUL * 2 * np.pi / np.sqrt(p) * integ
    over, norm = np.pi / p, np.sqrt(np.pi / (2 * a))
    scale = np.outer(norm, norm)
    return linalg.eigh(ham / scale, over / scale, eigvals_only=True)[0]


gauss_ex = gaussian_energy(m_red, k_inf)
assert abs(gauss_ex / ex_inf['E'] - 1) < 0.005
assert abs(gaussian_energy(m_e, k_sta) / in_sta['E'] - 1) < 0.005

# --- lattice energies; only the phonon frequency is scaled
factors = [1e-4, 1e-2, 1.0, 4.0, 1e4]
L_ex, N_ex = lattice_energy(ex_inf, 'exciton', factors)
L_in, N_in = lattice_energy(in_sta, 'electron', factors)
L_far, N_far = lattice_energy(far_sta, 'electron', factors)
P_e = np.array([free_energy(m_e, f) for f in factors])
P_h = np.array([free_energy(m_h, f) for f in factors])
B_ex = -ex_inf['E'] + L_ex - P_e - P_h
B_in = -in_sta['E'] + L_in - P_e
B_far = -far_sta['E'] + L_far - P_e

# fast lattice: full static repulsion for the exciton, static binding for donors
full = np.sum(ex_inf['v']**2 * (attraction(ex_inf['r'], k_inf, 0)
                               - attraction(ex_inf['r'], k_sta, 0)))
share = (P_e + P_h - L_ex) / full
assert abs(share[4] - 1) < 0.02
assert abs(B_far[4] + far_sta['E']) < 0.5
# slow lattice, second order only (no self-trapping of free carriers): exciton
# threshold tends to the electronic binding, with a square-root remainder
assert share[0] < 0.03
assert 7 < share[1] / share[0] < 10.5
# slow lattice: donor electron polarises the lattice through its mean density
form = np.array([np.sum(far_sta['v']**2 * special.j0(q * far_sta['r'])) for q in Q])
elastic = np.sum(WQ * COUL / 2 * lattice_part(Q) * form**2)
assert abs(L_far[0] / elastic - 1) < 0.02
# the example itself
assert L_ex[2] < 0.1 * -ex_inf['E']
assert abs(B_far[2] + far_sta['E']) < abs(B_far[2] + far_inf['E'])

# --- dressed exciton orbit from the energy derivative in a weak r^2 potential
lam, tot = 0.2, []
for s in (lam, -lam):
    st = ground(m_red, k_inf, 0, 14, 0.025, s)
    tot.append((st['E'], lattice_energy(st, 'exciton', [1.0])[0][0]))
r2_bare = (tot[0][0] - tot[1][0]) / (2 * lam)
assert abs(r2_bare / ex_inf['r2'] - 1) < 0.01
r2_dressed = ex_inf['r2'] - (tot[0][1] - tot[1][1]) / (2 * lam)
orbit_share = (r2_dressed - ex_inf['r2']) / (ex_sta['r2'] - ex_inf['r2'])
assert abs(orbit_share) < 0.5

# --- higher orders for the free electron: Feynman variational bound
log_t = np.linspace(np.log(1e-7), np.log(4.0), 400)
tau, dlog = np.exp(log_t), log_t[1] - log_t[0]


def feynman(par):
    w = np.exp(par[0])
    v = w * (1 + par[1]**2)
    ratio = (w / v)**2
    spread = KIN / m_e * (ratio * tau + (1 - ratio) * (1 - np.exp(-v * tau)) / v)
    wq = mode_energy(Q)
    kernel = np.exp(-wq[:, None] * tau - Q[:, None]**2 * spread) * tau
    return (v - w)**2 / (2 * v) - np.sum(
        WQ * COUL / 2 * lattice_part(Q) * wq * kernel.sum(axis=1) * dlog)


start = feynman([np.log(20.0), 0.0])
assert abs(-start / P_e[2] - 1) < 0.005
best = optimize.minimize(feynman, [np.log(30.0), 0.6], method='Nelder-Mead').fun
assert best <= start + 1e-6

# --- sizes of neglected effects
r_far = np.sqrt(far_sta['r2'])
w_surf = mode_energy(0.0)
occ = [1 / np.expm1(w_surf / (KB * t)) for t in (10.0, 300.0)]
sheet_gap = 2500.0                                   # rough, meV
spacing = 0.3                                        # rough sheet-oxide gap, nm


def show(label, value, unit='', digits=1):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


print(f"Permittivity: coating {eps_top}, oxide electronic {eps_inf}, static {eps_sta}")
print(f"kappa: electronic {k_inf:.2f}, static {k_sta:.2f}")
print(f"Masses: electron {m_e:.2f}, hole {m_h:.2f}, reduced {m_red:.3f} m_e")
print(f"Sheet screening length {r0:.1f} nm; remote ion height {d_far:.1f} nm")
print(f"Phonon energy: TO {w_to:.1f} meV, interface mode at q=0 {w_surf:.1f} meV")
show("Static lattice energy of a point charge", self_static, "meV")
show("Free electron lattice energy P_e", P_e[2], "meV")
show("Free hole lattice energy P_h", P_h[2], "meV")
print("EXCITON")
show("Binding, electronic screening only", -ex_inf['E'], "meV")
show("Same from Gaussian basis", -gauss_ex, "meV")
show("Binding, static screening", -ex_sta['E'], "meV")
show("Lattice energy of bound exciton L_X", L_ex[2], "meV", 2)
show("Depth below rigid-lattice edges", -ex_inf['E'] + L_ex[2], "meV")
show("Dissociation energy to relaxed carriers", B_ex[2], "meV")
show("First-order static lattice repulsion", full, "meV")
show("rms separation, electronic screening", np.sqrt(ex_inf['r2']), "nm", 3)
show("rms separation, lattice-dressed", np.sqrt(r2_dressed), "nm", 3)
show("rms separation, static screening", np.sqrt(ex_sta['r2']), "nm", 3)
show("Lattice share of mean-square orbit change", orbit_share, "", 3)
show("Phonons in exciton cloud", N_ex[2], "", 3)
for name, a, b, L, B in (("DONOR IN SHEET", in_inf, in_sta, L_in, B_in),
                         ("REMOTE DONOR", far_inf, far_sta, L_far, B_far)):
    print(name)
    show("Binding, electronic screening only", -a['E'], "meV")
    show("Binding, static screening", -b['E'], "meV")
    show("Lattice energy of bound electron L_e", L[2], "meV")
    show("Binding, lattice-dressed", B[2], "meV")
    show("rms radius, static screening", np.sqrt(b['r2']), "nm", 2)
print("SCAN: phonon factor | exciton lattice share | B_X | remote B_D (meV)")
for i, f in enumerate(factors):
    print(f"{f:8g} | {share[i]:.3f} | {B_ex[i]:.1f} | {B_far[i]:.1f}")
show("Slow-lattice limit of remote L_e, from density", elastic, "meV", 2)
print("NEGLECTED EFFECTS")
show("Free electron, Feynman bound on energy gain", -best, "meV")
show(f"P_e with a {spacing} nm sheet-oxide gap, omitting the gap's own screening",
     free_energy(m_e, 1.0, spacing), "meV")
show(f"(Exciton binding / rough {sheet_gap/1000} eV sheet gap)^2",
     (ex_inf['E'] / sheet_gap)**2, "", 4)
print(f"Phonon occupation: 10 K {occ[0]:.1e}, 300 K {occ[1]:.2f}")
print(f"Thermal energy: 10 K {KB*10:.2f} meV, 300 K {KB*300:.1f} meV")
show("Remote donor field scale (not the ionisation threshold), B_D/(e r)", B_far[2] / r_far * 0.01, "MV/cm", 3)
print(f"Remote donor overlap density 1/(pi r^2): {1e14/(np.pi*r_far**2):.1e} cm^-2")
print("checks complete")
```

Output:

```
Permittivity: coating 2.0, oxide electronic 5.0, static 20.0
kappa: electronic 3.50, static 11.00
Masses: electron 0.50, hole 0.60, reduced 0.273 m_e
Sheet screening length 4.0 nm; remote ion height 5.0 nm
Phonon energy: TO 12.0 meV, interface mode at q=0 21.3 meV
Static lattice energy of a point charge: 206.1 meV
Free electron lattice energy P_e: 55.8 meV
Free hole lattice energy P_h: 58.9 meV
EXCITON
Binding, electronic screening only: 250.8 meV
Same from Gaussian basis: 250.7 meV
Binding, static screening: 71.1 meV
Lattice energy of bound exciton L_X: 4.62 meV
Depth below rigid-lattice edges: 255.4 meV
Dissociation energy to relaxed carriers: 140.7 meV
First-order static lattice repulsion: 195.2 meV
rms separation, electronic screening: 1.228 nm
rms separation, lattice-dressed: 1.270 nm
rms separation, static screening: 1.920 nm
Lattice share of mean-square orbit change: 0.049
Phonons in exciton cloud: 0.015
DONOR IN SHEET
Binding, electronic screening only: 320.6 meV
Binding, static screening: 105.2 meV
Lattice energy of bound electron L_e: 85.4 meV
Binding, lattice-dressed: 134.7 meV
rms radius, static screening: 1.21 nm
REMOTE DONOR
Binding, electronic screening only: 54.1 meV
Binding, static screening: 16.0 meV
Lattice energy of bound electron L_e: 58.2 meV
Binding, lattice-dressed: 18.4 meV
rms radius, static screening: 5.02 nm
SCAN: phonon factor | exciton lattice share | B_X | remote B_D (meV)
  0.0001 | 0.012 | 248.5 | 44.1
    0.01 | 0.104 | 230.5 | 36.1
       1 | 0.564 | 140.7 | 18.4
       4 | 0.771 | 100.4 | 16.8
   10000 | 1.000 | 55.7 | 16.0
Slow-lattice limit of remote L_e, from density: 29.17 meV
NEGLECTED EFFECTS
Free electron, Feynman bound on energy gain: 58.9 meV
P_e with a 0.3 nm sheet-oxide gap, omitting the gap's own screening: 45.4 meV
(Exciton binding / rough 2.5 eV sheet gap)^2: 0.0101
Phonon occupation: 10 K 1.9e-11, 300 K 0.78
Thermal energy: 10 K 0.86 meV, 300 K 25.9 meV
Remote donor field scale (not the ionisation threshold), B_D/(e r): 0.037 MV/cm
Remote donor overlap density 1/(pi r^2): 1.3e+12 cm^-2
checks complete
```
